# k-grid convergence of exciton binding energies in a Wannier-Mott model: a numerical check

```python
# Wannier-Mott exciton on a uniform cubic k-grid of cell volume Delta^3, L = 2 pi/Delta, V = L^3.
# Units in the solver: length a = eps/mu, energy 2 Ry*, so H = k^2/2 - (1/V) 4 pi/|k-k'|^2.
# Relative binding error, u = a/L, alpha = Madelung constant of the supercell:
#   q=0 term dropped      : -2 alpha u + 4 pi u^3
#   q=0 term set to s/L   : -2 (alpha - s) u + 4 pi u^3   (sphere or cube average)
#   all cells averaged, sc: -(pi^2/2) u^2 + 18 zeta(3) u^3
#   s = alpha (Madelung)  : +4 pi u^3 + tunnelling
# Tests: grid diagonalization against a radial real-space solution (kernel erf(beta r)/r,
# free of cutoff error) and against the hydrogen value (pure Coulomb, cutoff K).
import itertools
import numpy as np
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.special import erf, erfc, zeta
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants as pc

pi = np.pi
HARTREE = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
CELL = {'sc': np.eye(3),
        'fcc': 0.5 * 4 ** (1 / 3) * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])}

def ewald_regular(A, r, eta):
    """v(r) - 1/r for a unit-volume lattice A with neutralizing background."""
    n = np.array([m for m in itertools.product(range(-6, 7), repeat=3) if any(m)])
    R, G = n @ A, n @ (2 * pi * np.linalg.inv(A).T)
    d, g2, r0 = np.linalg.norm(R - r, axis=1), (G ** 2).sum(1), np.linalg.norm(r)
    home = -erf(eta * r0) / r0 if r0 > 0 else -2 * eta / np.sqrt(pi)
    return ((erfc(eta * d) / d).sum() + home - pi / eta ** 2
            + 4 * pi * (np.exp(-g2 / (4 * eta ** 2)) * np.cos(G @ r) / g2).sum())

alpha = {}
for lat, A in CELL.items():
    alpha[lat] = -ewald_regular(A, np.zeros(3), 2.0)
    assert abs(alpha[lat] + ewald_regular(A, np.zeros(3), 3.0)) < 1e-9
    for direction in ([1, 0, 0], [1, 1, 1]):
        r = 0.05 * np.array(direction) / np.linalg.norm(direction)
        curv = (ewald_regular(A, r, 2.0) + alpha[lat]) / 0.05 ** 2
        assert abs(curv / (2 * pi / 3) - 1) < 0.03

t, w = np.polynomial.legendre.leggauss(30)
C_cube = 3 * (np.outer(w, w) / 4 / (0.25 + (t[:, None] / 2) ** 2 + (t[None, :] / 2) ** 2)).sum()
t8, w8 = np.polynomial.legendre.leggauss(8)
t8, w8 = t8 / 2, w8 / 2

def cell_means(f, m, delta):
    c = ((m[:, None] + t8[None, :]) * delta).ravel() ** 2
    F = f(c[:, None, None] + c[None, :, None] + c[None, None, :])
    return np.einsum('aibjck,i,j,k->abc', F.reshape((len(m), 8) * 3), w8, w8, w8, optimize=True)

ring = cell_means(lambda q2: 1 / q2, np.arange(-1, 2), 1.0)
assert abs((ring.sum() - ring[1, 1, 1]) / 2 - C_cube) < 1e-4   # scaling: 3C = C + 26 neighbours
s_cube, s_sphere = C_cube / pi, 4 * (3 / (4 * pi)) ** (1 / 3)
assert s_cube < s_sphere < alpha['sc'] < alpha['fcc']

def point_kernel(beta):
    def kern(n, q2, delta):
        safe = q2.copy(); safe[0, 0, 0] = 1.0
        W = 4 * pi / safe
        if beta: W *= np.exp(-safe / (4 * beta ** 2))
        W[0, 0, 0] = 0.0
        return W
    return kern

def averaged_kernel_sc(beta):
    f = lambda q2: 4 * pi * np.exp(-q2 / (4 * beta ** 2)) / q2
    def kern(n, q2, delta):
        g, W = delta / (2 * np.sqrt(3)), np.zeros_like(q2)
        for sx, sy, sz in itertools.product((-g, g), repeat=3):
            W += f(((n * delta + sx) ** 2)[:, None, None] + ((n * delta + sy) ** 2)[None, :, None]
                   + ((n * delta + sz) ** 2)[None, None, :]) / 8
        m = np.arange(-5, 6)
        near = cell_means(f, m, delta)
        smooth = cell_means(lambda x: 4 * pi * np.expm1(-x / (4 * beta ** 2)) / x, np.array([0]), delta)
        near[5, 5, 5] = 4 * pi * C_cube / delta ** 2 + smooth[0, 0, 0]
        W[np.ix_(m % len(n), m % len(n), m % len(n))] = near
        return W
    return kern

def solve(lat, L, K, kern):
    """Lowest eigenvalue on the grid inside |k| <= K; returns E, k^2 list, equal-volume cutoff."""
    A = CELL[lat] * L
    B = 2 * pi * np.linalg.inv(A).T
    M = next_fast_len(4 * int(K * np.linalg.norm(A[0]) / (2 * pi) + 1e-9) + 1, real=True)
    n = np.rint(np.fft.fftfreq(M) * M)
    ax, g = (n[:, None, None], n[None, :, None], n[None, None, :]), B @ B.T
    q2 = sum(g[i, j] * ax[i] * ax[j] for i in range(3) for j in range(3))
    Wf = rfftn(kern(n, q2, 2 * pi / L) / L ** 3)
    keep = np.flatnonzero(q2.ravel() <= K * K * (1 + 1e-12))
    k2 = q2.ravel()[keep]
    def apply_h(x):
        box = np.zeros(M ** 3); box[keep] = x
        return k2 / 2 * x - irfftn(rfftn(box.reshape(M, M, M)) * Wf, s=(M, M, M)).ravel()[keep]
    V, HV = np.zeros((45, len(k2))), np.zeros((45, len(k2)))
    x = 1 / (1 + k2) ** 2
    for it in range(45):
        for _ in range(2): x = x - V[:it].T @ (V[:it] @ x)
        V[it] = x / np.linalg.norm(x); HV[it] = apply_h(V[it])
        h = V[:it + 1] @ HV[:it + 1].T
        e, c = np.linalg.eigh((h + h.T) / 2)
        res = c[:, 0] @ HV[:it + 1] - e[0] * (c[:, 0] @ V[:it + 1])
        if np.linalg.norm(res) < 1e-4:
            return e[0], k2, (3 * len(k2) / (4 * pi)) ** (1 / 3) * 2 * pi / L
        x = res / (k2 / 2 + abs(e[0]) + 0.05)
    raise AssertionError('Davidson not converged')

def radial(pot):
    out = []
    for h in (0.01, 0.005):
        r = h * np.arange(1, int(round(40 / h)))
        e, u = eigh_tridiagonal(1 / h ** 2 - pot(r), np.full(len(r) - 1, -0.5 / h ** 2),
                                select='i', select_range=(0, 0))
        p = u[:, 0] ** 2
        out.append(np.array([e[0], p @ (r ** 2 * pot(r)), p @ r ** 2]))
    return (4 * out[1] - out[0]) / 3      # energy, <r^2 v>, <r^2>

assert np.allclose(radial(lambda r: 1 / r), [-0.5, 1.5, 3.0], atol=2e-4)
print(f"alpha sc {alpha['sc']:.4f}, fcc {alpha['fcc']:.4f}; C {C_cube:.4f}; s cube {s_cube:.4f}, sphere {s_sphere:.4f}")
print(f"fcc coefficient of a*Delta: dropped {alpha['fcc']/pi:.4f}, sphere {(alpha['fcc']-s_sphere)/pi:.4f}")
print(f"sc coefficient of a*Delta: dropped {alpha['sc']/pi:.4f}, cube {(alpha['sc']-s_cube)/pi:.4f}")
print(f"Madelung coefficient of (a Delta)^3: {4*pi/(2*pi)**3:.4f}; 18 zeta(3) = {18*zeta(3):.3f}")

beta = 2.0
E0, r1, r2 = radial(lambda r: erf(beta * r) / r)
print(f"erf test, beta*a = {beta}: E0 {E0:.6f} (2Ry*), <r erf> {r1:.4f} a, <r^2> {r2:.4f} a^2")
ratios = []
for lat, L in (('fcc', 16.0), ('fcc', 18.0), ('sc', 18.0)):
    E = solve(lat, L, 8.0, point_kernel(beta))[0]
    cubic = (2 * pi * r2 / 3 + pi / beta ** 2) / L ** 3
    ratios.append((E0 + alpha[lat] / L - E) / cubic)
    assert 0.98 < ratios[-1] < 1.07
    print(f" {lat} L/a={L:.0f}: E-E0 {E-E0:.6f}, alpha/L {alpha[lat]/L:.6f}, cubic {cubic:.6f} (2Ry*), ratio {ratios[-1]:.3f}")
assert abs(ratios[1] - 1) < abs(ratios[0] - 1)
for L in (16.0, 20.0):
    d = solve('sc', L, 8.0, averaged_kernel_sc(beta))[0] - E0
    quadr, cubic = pi ** 2 * r1 / (6 * L ** 2), 3 * zeta(3) * r2 / L ** 3
    assert abs(d - quadr + cubic) < 0.06 * quadr and abs(d - quadr + cubic) < 0.25 * abs(d - quadr)
    print(f" averaged sc L/a={L:.0f}: E-E0 {d:.6f}, quadratic {quadr:.6f}, cubic {-cubic:.6f} (2Ry*)")

cutoff = lambda K: 16 / (3 * pi * K ** 3)
coulomb = point_kernel(None)
Ls, errs = np.array([6., 7, 8, 10, 11, 12]), []
print("pure Coulomb, fcc, K a = 12; binding error in % of Ry*")
for L in Ls:
    E, _, Keff = solve('fcc', L, 12.0, coulomb)
    if L == 10:
        E8, _, K8 = solve('fcc', L, 8.0, coulomb)
        cut_ratio = (E8 - E) / (cutoff(K8) - cutoff(Keff))
    drop = -2 * (E - cutoff(Keff)) - 1
    errs.append(drop + 2 * alpha['fcc'] / L)
    print(f" L/a={L:.0f} aDelta={2*pi/L:.3f}: dropped {100*drop:.1f}, sphere {100*(drop+2*s_sphere/L):.2f},"
          f" Madelung {100*errs[-1]:.2f}, 4pi u^3 {400*pi/L**3:.2f}")
errs = np.array(errs)
excess = errs / (4 * pi / Ls ** 3)
assert 0.72 < cut_ratio < 1.0      # next term is negative, relative size about 1/(K a)
assert 0.97 < excess[-1] < 1.25 and excess[0] > 1.5 and np.all(np.diff(excess) < 0)
assert errs[0] > 0.05 and errs[-1] < 0.01
print(f"cutoff law, K a = 8 vs 12: computed/leading {cut_ratio:.3f}")

E, k2, _ = solve('fcc', 0.1, 7 * 2 * pi / 0.1, coulomb)
k2 = k2[k2 > 0]
second = ((4 * pi / (0.1 ** 3 * k2)) ** 2 / (k2 / 2)).sum()
assert 0 < -E / second - 1 < 0.03
print(f"coarse limit L/a=0.1, dropped: E_b {-2*E:.4f} Ry*, second order {2*second:.4f} Ry*")

spline = CubicSpline(np.log(errs[::-1]), np.log(Ls[::-1]))
need = {}
for tol in (0.05, 0.01):
    for name, s in (('dropped', 0.0), ('sphere', s_sphere)):
        need[name, tol] = brentq(lambda L: 2 * (alpha['fcc'] - s) / L - 4 * pi / L ** 3 - tol, 8, 5000)
    need['Madelung', tol] = float(np.exp(spline(np.log(tol))))
    print(f"cubic law alone, {100*tol:.0f}%: L/a {(4*pi/tol)**(1/3):.2f}")
for (name, tol), L in need.items():
    print(f"need {name} {100*tol:.0f}%: L/a {L:.2f}, a Delta {2*pi/L:.4f}")
L_avg = brentq(lambda L: pi ** 2 / 2 / L ** 2 - 18 * zeta(3) / L ** 3 - 0.01, 10, 200)
print(f"need all-cell average (sc) 1%: L/a {L_avg:.2f}, a Delta {2*pi/L_avg:.4f}")
K1 = (32 / (3 * pi * 0.01)) ** (1 / 3)
active = 4 * pi / 3 * (K1 * need['Madelung', 0.01] / (2 * pi)) ** 3
print(f"cutoff for 1%: K a {K1:.2f}; k-points inside at Madelung 1% spacing {active:.0f}")

for mat, mu, eps, a0 in (('GaAs', 0.06, 11.0, 5.7), ('LiF', 0.7, 1.9, 4.0)):
    a, ry, cell = BOHR * eps / mu, HARTREE * mu / (2 * eps ** 2), a0 / 4 ** (1 / 3)
    Kbz = (3 / (4 * pi)) ** (1 / 3) * 2 * pi / cell * a
    outside = quad(lambda k: 32 / pi * k ** 2 / (1 + k ** 2) ** 4, Kbz, np.inf, epsabs=1e-16)[0]
    print(f"{mat} rough inputs: mu {mu}, eps {eps}, a0 {a0} A")
    print(f" a {a:.3f} A, 1/a {1/a:.5f} 1/A, Ry* {ry:.5f} eV, cell^(1/3) {cell:.3f} A")
    print(f" K_BZ a {Kbz:.2f}, 1s weight outside {outside:.2e}")
    for (name, tol), L in need.items():
        print(f" {name} {100*tol:.0f}%: Delta {2*pi/(L*a):.3e} 1/A, N {int(np.ceil(L*a/cell))}")
    if mat == 'GaAs':
        L = 20 * cell / a
        E = solve('fcc', L, 7 * 2 * pi / L, coulomb)[0]
        print(f" N^3 at Madelung 1%: {np.ceil(need['Madelung', 0.01]*a/cell)**3:.2e}")
        print(f" 20^3 grid: L/a {L:.3f}, a Delta {2*pi/L:.2f}")
        print(f" 20^3 E_b: dropped {-2*E*ry:.5f} eV, sphere {2*(s_sphere/L-E)*ry:.5f} eV,"
              f" Madelung {2*(alpha['fcc']/L-E)*ry:.5f} eV")
        assert -2 * E < 0.15 and 2 * (alpha['fcc'] / L - E) > 5
    else:
        E = solve('fcc', 30.0, Kbz, coulomb)[0]
        eb = 2 * (alpha['fcc'] / 30.0 - E)
        assert 0.6 < eb < 0.95
        print(f" bond length a0/2 {a0/2:.2f} A; k limited to K_BZ: E_b {eb:.2f} Ry* = {eb*ry:.2f} eV")
print("tests ok")
```

Printed output:

```
alpha sc 2.8373, fcc 2.8883; C 7.6741; s cube 2.4427, sphere 2.4814
fcc coefficient of a*Delta: dropped 0.9194, sphere 0.1295
sc coefficient of a*Delta: dropped 0.9031, cube 0.1256
Madelung coefficient of (a Delta)^3: 0.0507; 18 zeta(3) = 21.637
erf test, beta*a = 2.0: E0 -0.412962 (2Ry*), <r erf> 1.8016 a, <r^2> 4.2531 a^2
 fcc L/a=16: E-E0 0.178116, alpha/L 0.180518, cubic 0.002366 (2Ry*), ratio 1.015
 fcc L/a=18: E-E0 0.158786, alpha/L 0.160460, cubic 0.001662 (2Ry*), ratio 1.007
 sc L/a=18: E-E0 0.155949, alpha/L 0.157628, cubic 0.001662 (2Ry*), ratio 1.010
 averaged sc L/a=16: E-E0 0.007666, quadratic 0.011577, cubic -0.003744 (2Ry*)
 averaged sc L/a=20: E-E0 0.005426, quadratic 0.007409, cubic -0.001917 (2Ry*)
pure Coulomb, fcc, K a = 12; binding error in % of Ry*
 L/a=6 aDelta=1.047: dropped -79.1, sphere 3.59, Madelung 17.15, 4pi u^3 5.82
 L/a=7 aDelta=0.898: dropped -73.7, sphere -2.83, Madelung 8.80, 4pi u^3 3.66
 L/a=8 aDelta=0.785: dropped -67.7, sphere -5.62, Madelung 4.55, 4pi u^3 2.45
 L/a=10 aDelta=0.628: dropped -56.2, sphere -6.56, Madelung 1.58, 4pi u^3 1.26
 L/a=11 aDelta=0.571: dropped -51.4, sphere -6.32, Madelung 1.08, 4pi u^3 0.94
 L/a=12 aDelta=0.524: dropped -47.3, sphere -5.99, Madelung 0.79, 4pi u^3 0.73
cutoff law, K a = 8 vs 12: computed/leading 0.784
coarse limit L/a=0.1, dropped: E_b 0.0753 Ry*, second order 0.0744 Ry*
cubic law alone, 5%: L/a 6.31
cubic law alone, 1%: L/a 10.79
need dropped 5%: L/a 115.51, a Delta 0.0544
need sphere 5%: L/a 15.19, a Delta 0.4138
need Madelung 5%: L/a 7.85, a Delta 0.8000
need dropped 1%: L/a 577.65, a Delta 0.0109
need sphere 1%: L/a 81.19, a Delta 0.0774
need Madelung 1%: L/a 11.23, a Delta 0.5597
need all-cell average (sc) 1%: L/a 19.57, a Delta 0.3211
cutoff for 1%: K a 6.98; k-points inside at Madelung 1% spacing 8111
GaAs rough inputs: mu 0.06, eps 11.0, a0 5.7 A
 a 97.016 A, 1/a 0.01031 1/A, Ry* 0.00675 eV, cell^(1/3) 3.591 A
 K_BZ a 105.31, 1s weight outside 1.57e-10
 dropped 5%: Delta 5.607e-04 1/A, N 3121
 sphere 5%: Delta 4.265e-03 1/A, N 411
 Madelung 5%: Delta 8.247e-03 1/A, N 213
 dropped 1%: Delta 1.121e-04 1/A, N 15608
 sphere 1%: Delta 7.977e-04 1/A, N 2194
 Madelung 1%: Delta 5.769e-03 1/A, N 304
 N^3 at Madelung 1%: 2.81e+07
 20^3 grid: L/a 0.740, a Delta 8.49
 20^3 E_b: dropped 0.00055 eV, sphere 0.04578 eV, Madelung 0.05319 eV
LiF rough inputs: mu 0.7, eps 1.9, a0 4.0 A
 a 1.436 A, 1/a 0.69621 1/A, Ry* 2.63822 eV, cell^(1/3) 2.520 A
 K_BZ a 2.22, 1s weight outside 2.22e-02
 dropped 5%: Delta 3.787e-02 1/A, N 66
 sphere 5%: Delta 2.881e-01 1/A, N 9
 Madelung 5%: Delta 5.570e-01 1/A, N 5
 dropped 1%: Delta 7.573e-03 1/A, N 330
 sphere 1%: Delta 5.388e-02 1/A, N 47
 Madelung 1%: Delta 3.897e-01 1/A, N 7
 bond length a0/2 2.00 A; k limited to K_BZ: E_b 0.88 Ry* = 2.32 eV
tests ok
```
